# Truncated Fermionic Matsubara Sums: Gibbs Ringing and Moment Subtraction: test program

```python
"""Truncated fermionic Matsubara sums and high-frequency moments.

Result under test: with N positive frequencies (and their mirror images) and
K subtracted moments, cutoff L = 2 pi N kB T, the error of G(tau) obeys
    |error| <= mu_K / (pi K L^K)      for all tau, K >= 1,
while for K = 0 a Gibbs overshoot survives and tends to Si(pi)/pi - 1/2
as N grows.
At fixed interior tau the error envelope falls as N^-(K+1); to leading order
in 1/N the density error is
-M_1/(pi L) without subtraction and +M_3/(3 pi L^3) with two moments.
Symbols: M_k, mu_k = moments and absolute moments of the spectral function,
x = tau/(beta hbar), nu = Matsubara energy, error = exact - truncated.
Model: Hubbard dimer, Green function of site 1, spin up; energies in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.special import sici

KB = const.k / const.e
HBAR = const.hbar / const.e
E1, E2, HOP, U = 0.2, -1.0, 0.5, 2.0


def annihilators(modes):
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    parity = np.diag([1.0, -1.0])
    result = []
    for m in range(modes):
        op = np.eye(1)
        for j in range(modes):
            factor = parity if j < m else lower if j == m else np.eye(2)
            op = np.kron(op, factor)
        result.append(op)
    return result


C1U, C1D, C2U, C2D = annihilators(4)
N1U, N1D, N2U, N2D = [c.T @ c for c in (C1U, C1D, C2U, C2D)]
HAM = E1 * (N1U + N1D) + E2 * (N2U + N2D) + U * (N1U @ N1D + N2U @ N2D)
for a, b in ((C1U, C2U), (C1D, C2D)):
    HAM = HAM - HOP * (a.T @ b + b.T @ a)
LEVELS, VECS = np.linalg.eigh(HAM)
LEVELS_SHIFTED = LEVELS - LEVELS.min()
C_EIG2 = (VECS.T @ C1U @ VECS) ** 2


class Thermal:
    """Thermal state, Lehmann poles and commutator moments at temperature T."""

    def __init__(self, temperature):
        self.kt = KB * temperature
        boltz = np.exp(-LEVELS_SHIFTED / self.kt)
        self.z = boltz.sum()
        prob = boltz / self.z
        rho = (VECS * prob) @ VECS.T
        self.n_up = np.trace(rho @ N1U)
        self.n_down = np.trace(rho @ N1D)
        weight = C_EIG2 * (prob[:, None] + prob[None, :])
        pole = LEVELS[None, :] - LEVELS[:, None]
        keep = weight > 1e-18
        self.w, self.eps = weight[keep], pole[keep]
        self.moment = []
        nested = C1U.copy()
        for _ in range(5):
            anti = nested @ C1U.T + C1U.T @ nested
            self.moment.append(np.trace(rho @ anti))
            nested = nested @ HAM - HAM @ nested

    def abs_moment(self, k):
        return np.sum(self.w * np.abs(self.eps) ** k)

    def g_tau(self, x):
        """-Tr[rho c(tau) c^dagger], straight from the thermal trace."""
        x = np.atleast_1d(x)
        left = np.exp(-np.outer(1 - x, LEVELS_SHIFTED) / self.kt)
        right = np.exp(-np.outer(x, LEVELS_SHIFTED) / self.kt)
        return -np.einsum('xa,ab,xb->x', left, C_EIG2, right) / self.z

    def g_freq(self, nu):
        return np.sum(self.w / (1j * nu[:, None] - self.eps), axis=1)

    def truncated(self, x, n_freq, k_sub):
        x = np.atleast_1d(x)
        odd = 2 * np.arange(n_freq) + 1
        nu = odd * np.pi * self.kt
        rest = self.g_freq(nu)
        total = np.zeros(len(x))
        for k in range(1, k_sub + 1):
            rest = rest - self.moment[k - 1] / (1j * nu) ** k
            total += self.moment[k - 1] * self.kt ** (1 - k) * poly(k, x)
        phase = np.exp(-1j * np.pi * np.outer(x, odd))
        return total + 2 * self.kt * (phase @ rest).real

    def density(self, n_freq, subtract):
        """Occupation from the sum, with half the jump added by hand."""
        nu2 = ((2 * np.arange(n_freq) + 1) * np.pi * self.kt) ** 2
        real_part = np.zeros(n_freq)
        for w, e in zip(self.w, self.eps):
            real_part -= w * e / (nu2 + e * e)
        value = 0.5
        if subtract:
            real_part += self.moment[1] / nu2
            value += self.moment[1] / self.kt * poly(2, np.zeros(1))[0]
        return value + 2 * self.kt * real_part.sum()


def poly(k, x):
    """Imaginary-time image of 1/(i nu)^k in units of beta^(k-1)."""
    if k == 1:
        return -0.5 * np.ones_like(x)
    if k == 2:
        return (2 * x - 1) / 4
    return x * (1 - x) / 4


def cutoff(state, n_freq):
    return 2 * np.pi * n_freq * state.kt


hot = Thermal(600.0)
cold = Thermal(300.0)
M = hot.moment

# Lehmann form and polynomial images against direct Fourier quadrature
node, wt = np.polynomial.legendre.leggauss(200)
node, wt = (node + 1) / 2, wt / 2
for n in range(5):
    a_n = (2 * n + 1) * np.pi
    wave = wt * np.exp(1j * a_n * node)
    direct = np.sum(wave * hot.g_tau(node)) / hot.kt
    assert abs(direct - hot.g_freq(np.array([a_n * hot.kt]))[0]) < 1e-9
    for k in (1, 2, 3):
        assert abs(np.sum(wave * poly(k, node)) - (1j * a_n) ** (-k)) < 1e-12

# Commutator moments against the spectral sum and the closed forms
for k in range(5):
    assert abs(M[k] - np.sum(hot.w * hot.eps ** k)) < 1e-10
assert abs(M[1] - (E1 + U * hot.n_down)) < 1e-11
m2_closed = E1**2 + HOP**2 + (2 * E1 * U + U**2) * hot.n_down
assert abs(M[2] - m2_closed) < 1e-11

print(f"site energies {E1} and {E2} eV, hopping {HOP} eV, U {U} eV")
print(f"kB T at 600 K = {hot.kt:.6f} eV")
print(f"beta*hbar at 600 K = {HBAR / hot.kt * 1e15:.4f} fs")
print(f"exact occupation per spin, 600 K = {hot.n_up:.8f}")
for k in range(4):
    print(f"M_{k} = {M[k]:.6f} eV^{k}, mu_{k} = {hot.abs_moment(k):.6f} eV^{k}")

# Uniform error over tau, including the edge layers of width beta*hbar/N
print("largest error on the tau grid (dimensionless), K = 0, 1, 2, 3:")
sup = {}
for N in (1, 4, 16, 64, 256, 1024):
    edge = np.linspace(0, 12, 121) / (2 * np.pi * N)
    edge = edge[edge <= 0.5]
    grid = np.concatenate([edge, 1 - edge, np.linspace(0.01, 0.99, 99)])
    exact = hot.g_tau(grid)
    for K in range(4):
        sup[N, K] = np.max(np.abs(exact - hot.truncated(grid, N, K)))
        if K > 0:
            bound = hot.abs_moment(K) / (np.pi * K * cutoff(hot, N) ** K)
            assert sup[N, K] <= bound + 1e-12, (N, K, sup[N, K], bound)
    row = "  ".join(f"{sup[N, K]:.3e}" for K in range(4))
    print(f"  N={N:5d} cutoff={cutoff(hot, N):8.3f} eV: {row}")
for K in range(4):
    order = np.log(sup[256, K] / sup[1024, K]) / np.log(4)
    assert abs(order - K) < 0.1, (K, order)
    print(f"  uniform order from N=256 to 1024, K={K}: {order:.3f}")
assert sup[1, 3] > sup[1, 1]

# Fixed interior time; these N give equal magnitudes of the oscillating factor
x_in = 1 / 3
print("error size at tau = beta*hbar/3 (dimensionless), K = 0, 1, 2, 3:")
inner = {}
for N in (64, 256, 1024):
    for K in range(4):
        inner[N, K] = (hot.g_tau(x_in) - hot.truncated(x_in, N, K))[0]
    row = "  ".join(f"{abs(inner[N, K]):.3e}" for K in range(4))
    print(f"  N={N:5d}: {row}")
for K in range(4):
    order = np.log(abs(inner[256, K] / inner[1024, K])) / np.log(4)
    assert abs(order - (K + 1)) < 0.1, (K, order)
    envelope = hot.kt * M[K] / cutoff(hot, 1024) ** (K + 1)
    envelope /= np.sin(np.pi * x_in)
    lead = envelope * np.cos(2 * np.pi * 1024 * x_in + (K + 2) * np.pi / 2)
    assert abs(inner[1024, K] - lead) < 0.03 * abs(envelope), K
    print(f"  interior order K={K}: {order:.3f}, "
          f"leading formula at N=1024: {abs(lead):.3e}")

# Gibbs overshoot at the first extremum of the truncated jump
gibbs = sici(np.pi)[0] / np.pi - 0.5
print(f"Gibbs limit Si(pi)/pi - 1/2 = {gibbs:.6f} (fraction of the jump)")
for N in (64, 256, 1024):
    x_g = 1 / (2 * N)
    over = (hot.g_tau(x_g) - hot.truncated(x_g, N, 0))[0]
    cured = (hot.g_tau(x_g) - hot.truncated(x_g, N, 1))[0]
    allowed = hot.abs_moment(1) / (np.pi * cutoff(hot, N)) + 1 / (20 * N**2)
    assert abs(over - gibbs) < allowed
    time_fs = x_g * HBAR / hot.kt * 1e15
    print(f"  N={N:5d} tau={time_fs:.5f} fs: overshoot {over:.6f}, "
          f"error with K=1 {cured:.3e}")

# Density error: scaling with beta/N, and the cubic law after subtraction
print("density error (exact - truncated), raw and with two moments:")
for label, state in (("600 K", hot), ("300 K", cold)):
    for N in (256, 1024):
        lam = cutoff(state, N)
        raw = state.n_up - state.density(N, False)
        sub = state.n_up - state.density(N, True)
        raw_law = -state.moment[1] / (np.pi * lam)
        sub_law = state.moment[3] / (3 * np.pi * lam**3)
        assert abs(raw / raw_law - 1) < 0.01
        assert abs(sub / sub_law - 1) < 0.02
        print(f"  {label} N={N:5d}: raw {raw:.4e} (law {raw_law:.4e}), "
              f"sub {sub:.4e} (law {sub_law:.4e})")
print(f"M_1 at 300 K = {cold.moment[1]:.6f} eV")

# Number of frequencies for a chosen accuracy, confirmed by summation.
# M_1 = E1 + U <n_down> uses the exact occupation here; where that is unknown,
# M_1 and the occupation have to be found self-consistently.
target = 1e-6
n_raw = int(np.ceil(M[1] / (2 * np.pi**2 * hot.kt * target)))
n_sub = int(np.ceil((M[3] / (3 * np.pi * target)) ** (1 / 3)
                    / (2 * np.pi * hot.kt)))
err_raw = abs(hot.n_up - hot.density(n_raw, False))
err_sub = abs(hot.n_up - hot.density(n_sub, True))
assert abs(err_raw / target - 1) < 0.01
assert abs(err_sub / target - 1) < 0.05
print(f"target density error = {target:.0e}, 600 K")
print(f"  raw sum: N = {n_raw}, error found {err_raw:.4e}")
print(f"  two moments subtracted: N = {n_sub}, error found {err_sub:.4e}")
print(f"  ratio of the two N = {n_raw / n_sub:.0f}")
print("ALL CHECKS PASSED")
```

Output:

```
site energies 0.2 and -1.0 eV, hopping 0.5 eV, U 2.0 eV
kB T at 600 K = 0.051704 eV
beta*hbar at 600 K = 12.7304 fs
exact occupation per spin, 600 K = 0.35930619
M_0 = 1.000000 eV^0, mu_0 = 1.000000 eV^0
M_1 = 0.918612 eV^1, mu_1 = 1.045473 eV^1
M_2 = 2.014670 eV^2, mu_2 = 2.014670 eV^2
M_3 = 4.692066 eV^3, mu_3 = 4.743211 eV^3
largest error on the tau grid (dimensionless), K = 0, 1, 2, 3:
  N=    1 cutoff=   0.325 eV: 7.050e-01  2.050e-01  7.014e-01  1.922e+00
  N=    4 cutoff=   1.299 eV: 6.446e-01  1.446e-01  1.129e-01  1.117e-01
  N=   16 cutoff=   5.198 eV: 5.532e-01  5.317e-02  9.441e-03  3.194e-03
  N=   64 cutoff=  20.791 eV: 5.140e-01  1.401e-02  5.834e-04  5.483e-05
  N=  256 cutoff=  83.166 eV: 5.035e-01  3.515e-03  3.580e-05  8.649e-07
  N= 1024 cutoff= 332.663 eV: 5.009e-01  8.790e-04  2.227e-06  1.352e-08
  uniform order from N=256 to 1024, K=0: 0.004
  uniform order from N=256 to 1024, K=1: 1.000
  uniform order from N=256 to 1024, K=2: 2.003
  uniform order from N=256 to 1024, K=3: 3.000
error size at tau = beta*hbar/3 (dimensionless), K = 0, 1, 2, 3:
  N=   64: 1.527e-03  1.027e-04  7.730e-06  1.199e-06
  N=  256: 3.650e-04  6.767e-06  1.089e-07  4.987e-09
  N= 1024: 9.012e-05  4.277e-07  1.651e-09  1.974e-11
  interior order K=0: 1.009, leading formula at N=1024: 8.973e-05
  interior order K=1: 1.992, leading formula at N=1024: 4.292e-07
  interior order K=2: 3.022, leading formula at N=1024: 1.634e-09
  interior order K=3: 3.990, leading formula at N=1024: 1.981e-11
Gibbs limit Si(pi)/pi - 1/2 = 0.089490 (fraction of the jump)
  N=   64 tau=0.09946 fs: overshoot 0.090849, error with K=1 1.349e-03
  N=  256 tau=0.02486 fs: overshoot 0.089884, error with K=1 3.932e-04
  N= 1024 tau=0.00622 fs: overshoot 0.089591, error with K=1 1.016e-04
density error (exact - truncated), raw and with two moments:
  600 K N=  256: raw -3.5150e-03 (law -3.5159e-03), sub 8.6493e-07 (law 8.6549e-07)
  600 K N= 1024: raw -8.7897e-04 (law -8.7898e-04), sub 1.3523e-08 (law 1.3523e-08)
  300 K N=  256: raw -7.6579e-03 (law -7.6656e-03), sub 7.6384e-06 (law 7.6574e-06)
  300 K N= 1024: raw -1.9163e-03 (law -1.9164e-03), sub 1.1963e-07 (law 1.1965e-07)
M_1 at 300 K = 1.001399 eV
target density error = 1e-06, 600 K
  raw sum: N = 900075, error found 1.0000e-06
  two moments subtracted: N = 244, error found 9.9886e-07
  ratio of the two N = 3689
ALL CHECKS PASSED
```
